# How Capacitance Errors Limit the Detection of Interface States

**Question.** A metal-oxide-semiconductor capacitor has an oxide capacitance of 1 µF/cm². Its low-frequency capacitance is measured at a bias where it is half the oxide capacitance, and the reading may be wrong by one percent. How small a density of interface states can still be told from zero, and how does this limit change with the bias, the oxide and the kind of error?

**Answer.** The limit follows from the way a small error in the measured capacitance grows when the series oxide is subtracted.

**From charges to capacitances**

All charges and capacitances are per unit area. Let $\psi$ be the surface potential of the semiconductor, $Q_s$ its charge, $Q_{it}$ the charge in interface states and $Q_G$ the gate charge. Apart from constants due to fixed charge and work functions,

$$Q_G=-(Q_s+Q_{it}),\qquad V_G=\psi+\frac{Q_G}{C_{ox}} .$$

Define $C_s=-dQ_s/d\psi$ and $C_{it}=-dQ_{it}/d\psi$. The minus signs make both positive, since a higher surface potential draws more negative charge to the interface. If the gate voltage changes so slowly that traps and carriers stay in equilibrium, then

$$dQ_G=C_p\,d\psi,\qquad C_p=C_s+C_{it},\qquad dV_G=d\psi+\frac{dQ_G}{C_{ox}} .$$

Dividing the last equation by $dQ_G$ gives the low-frequency capacitance $C_{lf}=dQ_G/dV_G$:

$$\frac1{C_{lf}}=\frac1{C_p}+\frac1{C_{ox}} .$$

Semiconductor and traps are in parallel because they share $\psi$; the oxide is in series with both.

To connect $C_{it}$ with the state density $D_{it}$, measure energies $E$ in eV from midgap at the surface, and let $\mu$ be the Fermi level on this scale. Raising $\psi$ by one volt lowers the bands by one eV, so $\mu$ rises by one eV. With $D_{it}$ in cm⁻² eV⁻¹, $q$ in coulombs and the Fermi occupation $f(E-\mu)$,

$$Q_{it}=\text{const}-q\int_{E_v}^{E_c}D_{it}\,f\,dE .$$

Because $\partial f/\partial\mu=-\partial f/\partial E$, a uniform $D_{it}$ gives

$$C_{it}=qD_{it}\int_{E_v}^{E_c}\left(-\frac{\partial f}{\partial E}\right)dE=qD_{it}\,[f(E_v)-f(E_c)] .$$

The bracket is close to one when the Fermi level lies several $kT$ inside the gap. Then $C_{it}\simeq qD_{it}$. The same holds for a density that varies little over a few $kT$, since $-\partial f/\partial E$ is a peak of that width.

**The error after subtraction of the oxide**

Solving the series formula for $C_p$ gives

$$\frac1{C_p}=\frac{C_{ox}-C_{lf}}{C_{ox}C_{lf}},\qquad qD_{it}=\frac{C_{ox}C_{lf}}{C_{ox}-C_{lf}}-C_s .$$

Suppose first that $C_{ox}$ and $C_s$ are known without error, with $C_s$ taken at the same surface potential. The quotient rule gives

$$\frac{\partial C_p}{\partial C_{lf}}=\frac{C_{ox}(C_{ox}-C_{lf})+C_{ox}C_{lf}}{(C_{ox}-C_{lf})^2}=\frac{C_{ox}^2}{(C_{ox}-C_{lf})^2}=\frac1{(1-r)^2},$$

where $r=C_{lf}/C_{ox}$. Let $\eta$ be the error relative to $C_{lf}$ itself, so that $\delta C_{lf}=\eta rC_{ox}$. To first order in $\eta$,

$$\delta D_{it}=\frac{C_{ox}}{q}\,\frac{\eta r}{(1-r)^2}.$$

For the stated case, $\delta C_{lf}=0.01\times0.5$ µF/cm² $=0.005$ µF/cm². The amplification is $1/(0.5)^2=4$, so $C_p$ is wrong by 0.020 µF/cm², or two percent of its value of 1 µF/cm². With $C_{ox}/q=6.24\times10^{12}$ cm⁻² eV⁻¹,

$$\delta D_{it}=0.020\times6.24\times10^{12}\simeq1.2\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1},$$

which is $7.8\times10^{33}$ m⁻² J⁻¹. A limit near $10^{11}$ cm⁻² eV⁻¹ is therefore the right size under these conditions.

The result does not depend on how $C_p$ is divided between semiconductor and traps, because the derivative contains $r$ alone. It marks the density at which signal and error are equal. To know $D_{it}$ to ten percent at the same $r$, one needs a density ten times larger.

**How good is the linear estimate?**

For a finite error the difference can be taken without expansion. Since $C_p/C_{ox}=r/(1-r)$, a reading that is too high by the factor $1+\eta$ gives

$$\frac{q\,\delta D_{it}}{C_{ox}}=\frac{r(1+\eta)}{1-r-\eta r}-\frac r{1-r}
=\frac{r(1+\eta)(1-r)-r(1-r-\eta r)}{(1-r)(1-r-\eta r)} .$$

In the numerator the terms $r(1-r)$ cancel, and $\eta r(1-r)+\eta r^2=\eta r$ remains:

$$\delta D_{it}=\frac{C_{ox}}q\,\frac{\eta r}{(1-r)(1-r-\eta r)} .$$

Here this is $1.26\times10^{11}$ cm⁻² eV⁻¹, one percent above the linear value. The linear form needs $|\eta|r\ll1-r$ and fails when the reading approaches $C_{ox}$.

**A device that shows the limit**

Take a model p-type semiconductor at 300 K with relative permittivity 12, acceptor doping $N=10^{18}$ cm⁻³, intrinsic density $n_i=10^{10}$ cm⁻³ and a gap of 1.1 eV. With a relative permittivity of 3.9 for SiO₂, the oxide capacitance corresponds to a thickness of 3.45 nm.

For Boltzmann carriers and full ionization, put $u=\psi/v_t$ with $v_t=kT/q$. The charge density at local potential $\psi$ is

$$\rho=qN\left[(e^{-u}-1)-\frac{n_i^2}{N^2}(e^u-1)\right].$$

Multiplying Poisson's equation $\psi''=-\rho/\epsilon_s$ by $\psi'$ and integrating from the neutral bulk gives $(\psi')^2/2=-\int_0^\psi\rho\,d\psi/\epsilon_s$. Gauss's law then yields, at the surface,

$$Q_s=-\operatorname{sgn}(\psi)\sqrt{2q\epsilon_sNv_t\left[e^{-u}+u-1+\frac{n_i^2}{N^2}(e^u-u-1)\right]} .$$

The trap charge is summed over 2000 levels spread evenly across the gap, and $C_{lf}$ is a central difference of gate charge against gate voltage. Without traps, root finding in depletion puts $r=0.5$ at $\psi=0.108$ V, where $C_s=1.00$ µF/cm². The Fermi level is then 0.18 eV above the valence-band edge. At this surface potential, $1.26\times10^{11}$ traps per cm² and eV raise $C_{lf}$ by one percent. The error and the smallest detectable density are thus two readings of the same relation.

**Dependence on bias**

Changing the bias changes $r$. For the same device on the depletion side, the linear formula and the simulated density that raises $C_{lf}$ by one percent are, in $10^{11}$ cm⁻² eV⁻¹:

| $r$ | linear | simulated |
|---|---|---|
| 0.3 | 0.38 | 0.38 |
| 0.5 | 1.25 | 1.26 |
| 0.7 | 4.85 | 5.18 |

The linear limit rises by a factor of about 13 from the first row to the last. Near $r=1$ the oxide controls the total capacitance, and even a large change of $C_p$ hardly shows.

The seven percent difference in the last row has two causes. The finite-error formula accounts for a factor $1/(1-0.01\times0.7/0.3)=1.024$. In addition, $\psi$ is now only 0.008 V, so the Fermi level is about 0.08 eV above the valence-band edge. With $kT=0.026$ eV, $f(E_v)\simeq0.96$, and the traps supply only 96 percent of $qD_{it}$. More of them are needed for the same signal. The same values of $r$ recur in inversion, where the Fermi level nears the conduction-band edge and the simulated limits are larger for the same reason, $1.44\times10^{11}$ cm⁻² eV⁻¹ at $r=0.5$.

At small $r$ the limit tends to $\eta C_{lf}/q$ and falls with the reading. This assumes that the relative error stays constant. If the instrument instead has a fixed error of one percent of $C_{ox}$, then $\delta C_{lf}=\eta C_{ox}$ and

$$\delta D_{it}=\frac{C_{ox}}q\,\frac{\eta}{(1-r)^2} .$$

At $r=0.5$ this is $2.5\times10^{11}$ cm⁻² eV⁻¹, twice the first estimate. As $r$ goes to zero the formula levels off at $6.2\times10^{10}$ cm⁻² eV⁻¹. The model device does not get that far: its smallest $r$ is about 0.25, where the limit is $1.1\times10^{11}$ cm⁻² eV⁻¹.

**Dependence on the oxide**

At fixed $r$, the limit is proportional to $C_{ox}$. Doubling $C_{ox}$ gives $2.5\times10^{11}$ cm⁻² eV⁻¹, but holding $r=0.5$ means that $C_p$ has doubled too.

If the state of the semiconductor surface is held fixed instead, $C_p$ stays the same. Then

$$r=\frac{C_p}{C_{ox}+C_p},\qquad 1-r=\frac{C_{ox}}{C_{ox}+C_p},$$

and therefore

$$\delta D_{it}=\frac{\eta}{q}\,C_{ox}\,\frac{C_p}{C_{ox}+C_p}\,\frac{(C_{ox}+C_p)^2}{C_{ox}^2}
=\frac{\eta C_p}{q}\left(1+\frac{C_p}{C_{ox}}\right).$$

Now a larger oxide capacitance helps. For $C_p=1$ µF/cm², doubling $C_{ox}$ reduces the bracket from 2 to 1.5 and the limit to $9.4\times10^{10}$ cm⁻² eV⁻¹. Even an arbitrarily large $C_{ox}$ would leave $\eta C_p/q=6.2\times10^{10}$ cm⁻² eV⁻¹.

This comparison keeps $\eta$ fixed and omits leakage. In a measurement with a voltage ramp, a leakage current density $J$ adds $J/(dV_G/dt)$ to the apparent capacitance, so a thinner oxide that leaks more can lose the advantage.

**Errors in the other capacitances**

Let $C_s$ still be known independently, but let $C_{ox}$ have a relative error $\eta_{ox}$. Differentiating $1/C_p=1/C_{lf}-1/C_{ox}$ at fixed $C_{lf}$ gives $-\delta C_p/C_p^2=\delta C_{ox}/C_{ox}^2$, hence

$$\delta D_{it}=-\frac{\eta_{ox}C_{ox}}q\left(\frac r{1-r}\right)^2 .$$

One percent at $r=0.5$ gives $-6.2\times10^{10}$ cm⁻² eV⁻¹. The sign is negative because an oxide capacitance taken too large leaves too small a $C_p$. If $C_{lf}$ and $C_{ox}$ share the same gain error $\eta$, the two contributions add to

$$\frac{\eta C_{ox}}q\,\frac{r-r^2}{(1-r)^2}=\frac{\eta C_{ox}}q\,\frac r{1-r}=\frac{\eta C_p}q ,$$

or $+6.2\times10^{10}$ cm⁻² eV⁻¹, half the basic limit.

The high-low method takes $C_s$ from a capacitance $C_{hf}$ measured at a frequency the traps cannot follow, at the same gate bias:

$$qD_{it}=\frac{C_{ox}C_{lf}}{C_{ox}-C_{lf}}-\frac{C_{ox}C_{hf}}{C_{ox}-C_{hf}} .$$

This holds where minority carriers contribute little to $C_s$, as in depletion, because they too may fail to follow a high frequency. Multiplying all three capacitances by $1+\eta$ multiplies the right side by $1+\eta$. A common gain error therefore changes $D_{it}$ by one percent of itself and sets no floor.

Errors that differ between the two curves remain serious. Give the model device $5\times10^{11}$ traps per cm² and eV, and choose the bias in depletion so that $r=0.5$ again. The simulation gives $C_s=0.920$ and $C_{hf}=0.479$ µF/cm². The whole trap signal is $0.500-0.479=0.021$ µF/cm², and a one percent error in $C_{lf}$ is about a quarter of it. The extracted density accordingly shifts by $1.26\times10^{11}$ cm⁻² eV⁻¹. A one percent error in $C_{ox}$ shifts it by only $-9\times10^9$ cm⁻² eV⁻¹, because the errors in the two terms largely cancel.

Here $C_{hf}$ was computed with the trap charge frozen, which can be hard to achieve in a measurement. At this bias the surface hole density is still $p_s\simeq8\times10^{15}$ cm⁻³. For an assumed capture cross section $\sigma=10^{-16}$ cm² and a thermal velocity $v=10^7$ cm/s, the hole capture time is $1/(\sigma vp_s)\simeq1.2\times10^{-7}$ s; a trap at the Fermi level emits as fast as it captures and responds in half that time. The traps would largely follow a signal at 1 MHz, and the high-low method would then return only about 15 percent of the density in this model. A much higher frequency, or a bias deeper in depletion where $p_s$ is smaller, is needed.

With few traps, $C_{hf}\simeq C_{lf}$, and both readings have the same sensitivity with opposite sign. If their errors are independent, with a standard deviation of one percent each, the variances add. The standard deviation of $D_{it}$ is then $\sqrt2$ times the basic limit, or about $1.8\times10^{11}$ cm⁻² eV⁻¹.

These estimates concern capacitance errors at a known surface potential. If a calculated $C_s(\psi)$ is used, an error $\delta\psi$ adds $-(dC_s/d\psi)\,\delta\psi/q$ to $D_{it}$. For the model device at $r=0.5$ this is $3.3\times10^{10}$ cm⁻² eV⁻¹ per millivolt, so about 4 mV equals the basic limit, and a two percent error in the doping gives $6\times10^{10}$. If $\psi$ is obtained by integrating the same $C_{lf}$ curve from flat band, a one percent error in the whole curve also shifts $\psi$ by $-1.7$ mV, and the false density becomes about $7\times10^{10}$ cm⁻² eV⁻¹. Traps too slow to follow the ramp, lateral nonuniformity, quantum confinement and depletion of the gate are also outside the model. So is incomplete ionization, which matters at $10^{18}$ cm⁻³: with an acceptor level 45 meV above the valence band and degeneracy 4, only about 57 percent of the acceptors in the model bulk are ionized, $r=0.7$ moves to flat band and $p_s$ halves, while the tabulated limits change by less than one percent.
